Oxide Field Facing 4H-SiC: The Flat Limit and Its First Corrections

In a calculation of the blocking voltage of a trench-gate 4H-SiC transistor, one must decide what ends the voltage sweep: avalanche in the SiC or the field in the gate oxide. If the SiC field may rise to 3 MV/cm beside the oxide, an oxide limit chosen for long service is reached first. The estimate below shows by how much, and what charge, curvature and crystal direction do to it.

**1. Setting**

The gate is at 0 V and the n-type SiC beneath the trench is positive and depleted. Let x run from the gate into the SiC. The electric field points towards the gate, so Ex = −F with F > 0. Write Fox and Fs for the values of F on the two sides of the interface, and εox and εs for the relative static permittivities.

Rough typical values are εox = 3.9 and εs = 9.7, the latter for a field perpendicular to the crystal's c axis. Holes are assumed to drain to the grounded p-body, so that no inversion layer forms. The small flat-band offset of the gate is neglected in the bias; it does not enter the interface relation.

**2. Leading order: a flat, uncharged interface**

Place a thin box of unit area across the interface. Its SiC face has outward normal +x and contributes a displacement flux −ε₀εsFs. Its oxide face has outward normal −x and contributes +ε₀εoxFox. Gauss's law equates the sum to the sheet charge σ inside:

ε₀εoxFox − ε₀εsFs = σ.   (1)

For σ = 0,

Fox = R Fs,  R = εs/εox = 9.7/3.9 = 2.487.   (2)

With Fs = 3.00 MV/cm,

Fox = 2.487 × 3.00 = 7.46 MV/cm.

The displacement is the same on both sides, but the oxide polarises less and therefore carries the larger field. At fixed Fs the oxide thickness does not appear: a thicker flat oxide takes more voltage at the same field.

A rough figure for immediate breakdown of good SiO2 is 10 MV/cm, and a rough limit for long service is 4 MV/cm. The flat oxide would survive the first moment, but it runs at 1.87 times the long-term limit. Reading (2) backwards, that limit allows a SiC field at the interface of only

4.0/2.487 = 1.61 MV/cm.

**3. The bias that produces this field**

In SiC with donor density N, Gauss's law reads ε₀εs dEx/dx = eN. Since Ex = −F,

dF/dx = −eN/(ε₀εs).   (3)

The field falls linearly to zero over the width

W = ε₀εsFs/(eN).

The combination ε₀εsFs/e is the number of elementary charges per area on which the field lines begin, here 1.61 × 10¹³ cm⁻². For N = 5 × 10¹⁶ cm⁻³ this gives W = 3.22 µm. The SiC voltage is the area of the field triangle, FsW/2 = 482 V. An oxide of thickness t = 50 nm adds Fox t = 37.3 V, for a total of 520 V.

These values can be checked without imposing (2). One makes the integral of ε₀εF²/2 − ρV over x stationary with respect to the potential V, where ρ is the charge density and the end potentials are fixed. With the thicknesses, doping and bias just given, the numerical solution has 3.00 MV/cm in the SiC and 7.46 MV/cm in the oxide at the interface.

**4. First corrections: charge and curvature**

*Charge.* Divide (1) by ε₀εox and take out the leading term:

Fox = R Fs (1 + s),  s = σ/(ε₀εsFs).   (4)

Positive charge raises the oxide field when Fs is held fixed. For 10¹² positive elementary charges per cm²,

s = 10¹²/(1.61 × 10¹³) = 0.062,

and the shift is 0.46 MV/cm. Negative charge of the same density lowers the field by as much. Holes that failed to drain away would act as positive σ.

*Curvature.* Model a trench corner by coaxial cylinders: a gate of radius a, and oxide out to b = a + t. Through a cylinder of radius r and length ℓ in the charge-free oxide, the flux 2πrℓ ε₀εoxF(r) does not depend on r. Hence F(r) = F(b) b/r. At the gate surface, with (4) for F(b),

F(a) = R Fs (1 + s)(1 + κ),  κ = t/a.   (5)

For small s and κ this is R Fs(1 + s + κ), with a remainder sκ. The curvature factor has no higher powers of κ in this geometry, so it may be used when κ is not small. As κ → 0 the flat result returns.

For a = 100 nm and t = 50 nm, κ = 0.5. Without sheet charge,

F(a) = 1.50 × 7.46 = 11.19 MV/cm,

which exceeds the rough immediate breakdown field. This comparison holds Fs at 3 MV/cm at the curved interface. In a device at fixed bias, field lines crowd at an exposed corner and raise Fs as well; by how much needs a two-dimensional solution.

*Crystal direction.* The flat trench bottom of a usual wafer has its normal about 4° from the c axis, along which a rough permittivity is 10.3. For a field along the normal, the normal displacement involves

εn = 10.3 cos²4° + 9.7 sin²4° = 10.297.

The oxide field becomes (10.297/3.9) × 3.00 = 7.92 MV/cm, 6% above the leading estimate. The SiC field allowed by the long-term limit falls to about 1.5 MV/cm.

**5. A second case: fixed bias on a 1200 V class layer**

At N = 5 × 10¹⁶ cm⁻³, a rough empirical fit puts plane-junction avalanche at about 3.0 MV/cm for a field along the c axis, so 3 MV/cm under a flat trench bottom sits at the edge of what the SiC can carry. Impact ionisation is stronger for a field perpendicular to c, where the avalanche field is roughly 20% lower, about 2.5 MV/cm at this doping. A plane layer with εs = 9.7 would therefore avalanche before reaching 3 MV/cm; the numbers that pair 9.7 with 3 MV/cm, here and in section 7, illustrate the electrostatics, and those with εn describe the trench bottom. Consider instead a layer of thickness L = 10 µm with N = 10¹⁶ cm⁻³, depleted throughout, at V = 1200 V. Integrating (3) over the layer and adding the oxide drop R Fs t gives

V = FsL − eNL²/(2ε₀εs) + R Fs t.

Collecting the terms in Fs and dividing by L,

Fs = F₀/(1 + δ),  F₀ = V/L + eNL/(2ε₀εs),  δ = Rt/L.

For an oxide thin compared with the layer, δ is small and

Fs = F₀(1 − δ + …).   (6)

The leading term is F₀ = 1.20 + 0.93 = 2.13 MV/cm. The correction is δ = 2.487 × 0.050/10 = 0.012, which lowers Fs to 2.11 MV/cm. The field falls by eNL/(ε₀εs) = 1.87 MV/cm across the layer and remains positive at the back, as full depletion requires.

The oxide field is then 5.24 MV/cm, or 5.42 MV/cm with the permittivity εn of a flat trench bottom. Under the trench bottom the SiC field is 2.05 MV/cm, below the rough avalanche field of 2.5 MV/cm for a field along c at this doping, yet the flat oxide is above 4 MV/cm. For a field perpendicular to c the avalanche field is only about 2.1 MV/cm, so 2.11 MV/cm would leave no margin in that direction. The difficulty does not depend on driving the SiC to 3 MV/cm.

**6. What the field does to the oxide: tunnelling**

Electrons are pushed from the gate towards the positive SiC. Take an n⁺ polysilicon gate with an effective triangular barrier of height Φ = 3.1 eV and oxide mass m = 0.42 mₑ. These effective values are taken to absorb the image-force lowering, so the current is good to an order of magnitude at best.

Neglect the effect of the different gate and oxide masses on the transverse motion. For an electron whose normal energy lies η below the Fermi level, the barrier at depth z is then Φ + η − eFz. Conserving the transverse wave vector with both masses would multiply the currents below by about 0.42 and lengthen the times by about 2.4. The semiclassical transmission is

T = exp[−(2/ħ) ∫ √(2m(Φ + η − eFz)) dz],

with the integral running from z = 0 to the point where the root vanishes. Since ∫√(Φ + η − eFz) dz = 2(Φ + η)^(3/2)/(3eF),

T = exp[−β(1 + η/Φ)^(3/2)],  β = 4√(2m) Φ^(3/2)/(3ħeF).   (7)

Treat the gate electrons as free, with mass mₑ. The density of states in wave-vector space, spin included, is 2/(2π)³. The normal velocity times dk is dη/ħ in magnitude. At zero temperature the transverse wave vectors fill a disc of area 2πmₑη/ħ². Multiplying these factors by e and T,

J = [e mₑ/(2π²ħ³)] ∫₀^∞ η T dη.   (8)

The gate is treated here like a metal, whose filled states reach far below the Fermi level compared with the energy over which T decays, so the upper limit may be infinite. In n⁺ polysilicon the filled range is shallower. With 10²⁰ electrons per cm³, and without accumulation at the gate surface, it is roughly 0.07 eV deep, which would cut the zero-temperature flat-oxide current to about a third. The gate surface is in fact accumulated, since the field lines end on 1.6 × 10¹³ electrons per cm² there; a classical estimate deepens the filled range to about 0.2 eV and restores most of the current. The uncertainty is one more reason to trust no more than the order of magnitude.

For β ≫ 1 only small y = η/Φ matters, and (1 + y)^(3/2) = 1 + 3y/2 + 3y²/8 + …. Keeping the linear term, ∫ y exp(−3βy/2) dy = 4/(9β²), so

J₀ = [2e mₑΦ²/(9π²ħ³β²)] exp(−β).

Inserting β² = 32mΦ³/(9ħ²e²F²) from (7),

J₀ = [e³mₑF²/(16π²ħmΦ)] exp(−β).   (9)

The quadratic term multiplies the integrand by 1 − 3βy²/8. With the weight y exp(−3βy/2), the mean of y² is 6/(3β/2)² = 8/(3β²). The first correction is therefore

J = J₀(1 − 1/β + …).   (10)

At 7.46 MV/cm, β = 32.4 and the bracket is 0.969. Numerical integration over energy, with the barrier action also integrated numerically, gives J/J₀ = 0.972 at 20 K. The difference contains terms of order 1/β² and the residual thermal supply.

At temperature τ, the factor η in (8) becomes kτ ln[1 + exp(η/kτ)], the integral of the Fermi function over transverse energy, and energies above the Fermi level are included. The flat-oxide current rises from 5.5 × 10⁻⁷ A/cm² at zero temperature (J₀ = 5.7 × 10⁻⁷ times the correction above) to 7.4 × 10⁻⁷ at 300 K and 1.1 × 10⁻⁶ at 448 K. Lowering the barrier by 0.1 eV matters more: it multiplies the 300 K current by 4.8.

Taking a rough charge to breakdown of 1 C/cm² and a steady current, the flat oxide passes that charge in a time of the order of ten days at 300 K. At the 7.92 MV/cm found in section 4 for a flat trench bottom, the current is about seven times larger and the time falls to about two days: a 6% change in field matters this much because the field stands in the exponent. For the corner of section 4, taking the gate-surface field as uniform across the thin barrier gives 6.8 × 10⁻² A/cm² and a time of the order of ten seconds. These are scales, not lifetime predictions, since trapping and the field dependence of the breakdown charge are left out.

At 5.24 MV/cm the current is 5.6 × 10⁻¹³ A/cm², too small to set a lifetime in this way. The 4 MV/cm limit is an empirical allowance for slower wear-out and defects, which (9) does not describe.

**7. How a shield lowers the field**

Put a p-type layer between the oxide and the n-type SiC. Its ionised acceptors are negative, so F grows from the oxide interface towards the p-n junction. Hold the peak SiC field, now at the junction, at Fs, and require Flim in the oxide. Gauss's law across the depleted layer gives the net acceptor dose

n = ε₀(εsFs − εoxFlim)/e.   (11)

For Fs = 3 MV/cm and Flim = 4 MV/cm,

n = 1.61 × 10¹³ × (1 − 1.61/3.00) = 7.46 × 10¹² cm⁻².

Its digits match those of the oxide field by accident. Solving the energy problem of section 3 with this dose spread over 200 nm, at a bias of about 550 V (20 V in the oxide, 46 V in the p layer, 482 V in the n layer), gives 4.00 MV/cm in the oxide.

To end all the field lines takes 1.61 × 10¹³ cm⁻². Under a flat trench bottom, where εn of section 4 replaces εs, the partial and full doses become 8.45 × 10¹² and 1.71 × 10¹³ cm⁻². A grounded layer with more than the full dose keeps a neutral part, and in this one-dimensional model the drain field no longer reaches the oxide.

**8. The model beside real devices**

A 50 nm oxide and a 10 µm layer doped near 10¹⁶ cm⁻³ are ordinary rough values for a 1200 V class transistor. The doping of 5 × 10¹⁶ cm⁻³ in the first case is high for that class and belongs to a layer for a few hundred volts. Of the three corrections in section 4, curvature is the largest for the values chosen: with a 100 nm radius it adds 50% to the oxide field at fixed Fs, against about 6% each for crystal direction and 10¹² cm⁻² of interface charge. Real shields often cover only part of the trench surroundings, so their dose and spacing need a two- or three-dimensional calculation. In that calculation the voltage sweep should stop at whichever comes first, avalanche or the chosen oxide limit at the most exposed point of the oxide. That point may be a corner or, where shields cover the corners, the middle of the trench bottom. The remaining values are in the numerical output.

Numbers as computed

```
Relative permittivity SiO2 (rough): 3.9
Relative permittivity 4H-SiC (rough): 9.7
Permittivity ratio: 2.487
SiC field at interface: 3.00 MV/cm
Oxide field, formula: 7.46 MV/cm
Oxide field, energy minimum: 7.46 MV/cm
SiC field, energy minimum: 3.00 MV/cm
Oxide thickness: 50 nm
Donor density: 5.0e+16 cm^-3
Depletion width: 3.22 um
Voltage across SiC: 482 V
Voltage across oxide: 37.3 V
Total blocking bias: 520 V
Rough avalanche field at this doping: 3.0 MV/cm
Rough immediate oxide breakdown: 10 MV/cm
Rough long-term oxide limit: 4.0 MV/cm
Oxide field over long-term limit: 1.87
SiC field allowed by that limit: 1.61 MV/cm
Acceptor dose to reach the limit: 7.46e+12 cm^-2
Acceptor dose to end all field lines: 1.61e+13 cm^-2
Shield test layer thickness: 200 nm
Shielded oxide field, energy minimum: 4.00 MV/cm
Rated case: bias: 1200 V
Rated case: layer thickness: 10 um
Rated case: donor density: 1.0e+16 cm^-3
Rated case: SiC field: 2.11 MV/cm
Rated case: oxide field: 5.24 MV/cm
Rated case: rough avalanche field: 2.5 MV/cm
Interface charge number: 1.0e+12 cm^-2
Oxide field shift by that charge: 0.46 MV/cm
Permittivity along c (rough): 10.3
Permittivity along 4-degree normal: 10.297
Oxide field with that permittivity: 7.92 MV/cm
Gate corner radius: 100 nm
Corner factor b/a: 1.50
Oxide field at gate corner: 11.19 MV/cm
Tunnelling mass (effective): 0.42 m_e
Gate barrier (effective): 3.1 eV
Current, flat oxide, 0 K formula: 5.7e-07 A/cm2
Supply integral at 20 K over formula: 0.972
Current, flat oxide, 300 K: 7.4e-07 A/cm2
Current, flat oxide, 448 K: 1.1e-06 A/cm2
Current factor for 0.1 eV lower barrier: 4.8
Current at long-term limit, 300 K: 3.6e-19 A/cm2
Current in rated case, 300 K: 5.6e-13 A/cm2
Current at gate corner, 300 K: 6.8e-02 A/cm2
Rough charge to breakdown: 1 C/cm2
Time to pass it, flat oxide, 300 K: 16 days
Time to pass it, gate corner, 300 K: 15 s
```
